# Reversible Electron Exchange at the Energy of Equal Occupation: a numerical check

```python
"""
Result under test: two electron reservoirs (hot h, cold c) have equal Fermi
occupations at one energy E0 = (mu_c T_h - mu_h T_c)/(T_h - T_c). Elastic
exchange there creates no entropy. A generator transmitting at a sharp energy
just above E0 approaches Carnot efficiency while its power goes to zero.
A window of finite width must be offset from E0 for this limit to hold.

Symbols: T_h, T_c temperatures as energies (eV); mu_h, mu_c chemical
potentials (eV); offset = window centre minus E0; width = window width.
Currents are positive from hot to cold; one channel with two spins.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, entr

T_h, T_c = 0.040, 0.030
mu_h, mu_c = 0.0, 0.020
hbar = const.hbar / const.e                      # eV s
hartree = const.physical_constants["Hartree energy in eV"][0]

dmu = mu_c - mu_h
carnot = 1 - T_c / T_h
carnot_cop = T_c / (T_h - T_c)
B = 1 / T_c - 1 / T_h
E0 = (mu_c * T_h - mu_h * T_c) / (T_h - T_c)
x0 = (E0 - mu_h) / T_h
f0 = expit(-x0)
slope = f0 * (1 - f0) * B


def occ_h(E):
    return expit(-(E - mu_h) / T_h)


def occ_c(E):
    return expit(-(E - mu_c) / T_c)


def difference(E):
    return occ_h(E) - occ_c(E)


nodes, weights = np.polynomial.legendre.leggauss(20)


def window(offset, width):
    """Particle current (1/s), heat out of hot, heat into cold (eV/s)."""
    E = E0 + offset + 0.5 * width * nodes
    flow = 0.5 * width * weights * difference(E) / (np.pi * hbar)
    return flow.sum(), ((E - mu_h) * flow).sum(), ((E - mu_c) * flow).sum()


def efficiency(offset, width):
    current, heat_hot, _ = window(offset, width)
    return dmu * current / heat_hot


def entropy_per_electron(offset, width):
    current, heat_hot, heat_cold = window(offset, width)
    return (heat_cold / T_c - heat_hot / T_h) / abs(current)


# The coincidence energy by root search, and its uniqueness on a grid.
E_root = brentq(difference, mu_c, mu_h + 0.3, xtol=1e-14)
assert abs(E_root - E0) < 1e-10
signs = np.sign(difference(np.linspace(-0.5, 1.0, 4000)))
assert np.count_nonzero(np.diff(signs)) == 1

# Entropy of explicit reservoirs: change N and U, re-equilibrate, count S.
levels = np.linspace(-1.2, 1.2, 24001)


def reservoir_entropy(T, mu, dN, dU):
    f_start = expit(-(levels - mu) / T)
    target = np.array([f_start.sum() + dN, (levels * f_start).sum() + dU])
    for _ in range(8):
        x = (levels - mu) / T
        f = expit(-x)
        g = f * expit(x) / T
        residual = target - np.array([f.sum(), (levels * f).sum()])
        jacobian = np.array([[(g * x).sum(), g.sum()],
                             [(levels * g * x).sum(), (levels * g).sum()]])
        step = np.linalg.solve(jacobian, residual)
        T, mu = T + step[0], mu + step[1]
    x = (levels - mu) / T
    return (entr(expit(-x)) + entr(expit(x))).sum()


def counted_entropy(E):
    """Entropy change of each reservoir per electron moved hot to cold at E."""
    q = 0.1
    hot = (reservoir_entropy(T_h, mu_h, -q, -q * E)
           - reservoir_entropy(T_h, mu_h, q, q * E)) / (2 * q)
    cold = (reservoir_entropy(T_c, mu_c, q, q * E)
            - reservoir_entropy(T_c, mu_c, -q, -q * E)) / (2 * q)
    return hot, cold


counted = {}
for e in (-0.01, 0.0, 0.01):
    counted[e] = counted_entropy(E0 + e)
    total = sum(counted[e])
    assert abs(total - B * e) < 1e-5
    fh, fc = occ_h(E0 + e), occ_c(E0 + e)
    ratio = fh * (1 - fc) / (fc * (1 - fh))
    assert abs(ratio - np.exp(total)) < 1e-5

# Current from travelling states in a long periodic box (atomic units).
box = 1e8
bottom = -1.0                                    # band bottom, eV
k_low, k_high = np.sqrt(2 * (E0 + np.array([0.005, 0.015]) - bottom) / hartree)
n = np.arange(np.ceil(k_low * box / (2 * np.pi)),
              np.floor(k_high * box / (2 * np.pi)) + 1)
k = 2 * np.pi * n / box
E_k = k**2 / 2 * hartree + bottom
box_current = (2 * k / box * difference(E_k)).sum() * hartree / hbar
integral_current = window(0.010, 0.010)[0]
assert abs(box_current / integral_current - 1) < 1e-3

# Entropy production is positive on both sides of E0.
for e in np.linspace(-0.3, 0.3, 60):
    _, q_hot, q_cold = window(e, 1e-5)
    assert q_cold / T_c - q_hot / T_h > 0

# Approach to E0 with a narrow window, without and with a heat leak.
narrow = 1e-5
leak = 1e5
rows = []
for e in (0.02, 0.01, 0.005, 0.001, 0.0001):
    current, heat_hot, _ = window(e, narrow)
    power = dmu * current
    eta = power / heat_hot
    assert abs(eta - carnot / (1 + carnot * e / dmu)) < 1e-6
    rows.append((e, eta, power, entropy_per_electron(e, narrow),
                 power / (heat_hot + leak)))
assert all(rows[i][1] < rows[i + 1][1] < carnot for i in range(4))
assert rows[-1][4] < rows[-2][4] < rows[1][4]
linear_power = dmu * narrow * slope * 1e-4 / (np.pi * hbar)
assert abs(rows[-1][2] / linear_power - 1) < 5e-3
_, q_hot, q_cold = window(1e-4, narrow)
entropy_rate = q_cold / T_c - q_hot / T_h
quadratic_rate = narrow * slope * B * 1e-8 / (np.pi * hbar)
assert abs(entropy_rate / quadratic_rate - 1) < 5e-3

# Refrigerator side.
cooling = []
for e in (-0.01, -0.001, -0.0001):
    current, _, heat_cold = window(e, narrow)
    assert current < 0 and heat_cold < 0
    cop = heat_cold / (dmu * current)
    assert abs(cop - (E0 + e - mu_c) / dmu) < 1e-4
    cooling.append((e, cop))

# Finite width: entropy per electron, best offset and smallest loss.
width = 1e-4
s_window = entropy_per_electron(2e-5, width)
s_formula = B * (2e-5 + width**2 / (12 * 2e-5))
assert abs(s_window / s_formula - 1) < 1e-2
best = minimize_scalar(lambda r: -efficiency(r * width, width),
                       bounds=(0.1, 1.0), method="bounded",
                       options={"xatol": 1e-7})
best_loss = carnot + best.fun
loss_formula = carnot**2 * width / (np.sqrt(3) * dmu)
assert abs(best.x * np.sqrt(12) - 1) < 1e-2
assert abs(best_loss / loss_formula - 1) < 1e-2

# Window centred on E0: the loss per electron survives as width shrinks.
s_limit = 2 * B / ((1 / T_h + 1 / T_c) * np.tanh(x0 / 2))
cop_limit = carnot_cop - s_limit / (B * dmu)
centred = []
for w in (0.01, 0.003, 0.001):
    current, _, heat_cold = window(0.0, w)
    assert current < 0 and heat_cold < 0
    centred.append((w, entropy_per_electron(0.0, w),
                    heat_cold / (dmu * current)))
assert abs(centred[-1][1] / s_limit - 1) < 1e-3
assert abs(centred[-1][2] / cop_limit - 1) < 2e-3

print(f"T_h = {T_h:.3f} eV, T_c = {T_c:.3f} eV (temperatures as energies)")
print(f"mu_h = {mu_h:.3f} eV, mu_c = {mu_c:.3f} eV, dmu = {dmu:.3f} eV")
print(f"E0 by formula = {E0:.6f} eV, by root search = {E_root:.6f} eV")
print(f"E0 - mu_h = {E0-mu_h:.3f} eV, E0 - mu_c = {E0-mu_c:.3f} eV")
print(f"common x0 = {x0:.4f}, common occupation f0 = {f0:.5f}")
print(f"B = 1/T_c - 1/T_h = {B:.4f} 1/eV, slope a = {slope:.4f} 1/eV")
print(f"Carnot efficiency = {carnot:.4f}, Carnot COP = {carnot_cop:.4f}")
print("Counted entropy change per electron moved hot to cold (k_B):")
for e, (hot, cold) in counted.items():
    total = round(hot + cold, 5) + 0.0
    print(f"  E-E0 = {e:+.3f} eV: hot {hot:.5f}, cold {cold:.5f}, "
          f"total {total:.5f}")
print("Current in window E0+0.005 to E0+0.015 eV:")
print(f"  box sum {box_current:.4e} 1/s, integral {integral_current:.4e} 1/s")
print(f"Generator, width {narrow:.0e} eV; leak case {leak:.0e} eV/s:")
print("  offset eV, efficiency, power eV/s, entropy k_B/electron, "
      "efficiency with leak")
for e, eta, power, s, eta_leak in rows:
    print(f"  {e:.4f}  {eta:.5f}  {power:.4e}  {s:.5f}  {eta_leak:.5f}")
print("Refrigerator, same width: offset eV, COP")
for e, cop in cooling:
    print(f"  {e:+.4f}  {cop:.4f}")
print(f"Finite window, width {width:.0e} eV:")
print(f"  offset 2e-05 eV: entropy {s_window:.4e}, "
      f"formula {s_formula:.4e} k_B/electron")
print(f"  best offset/width = {best.x:.4f}, 1/sqrt(12) = {12**-0.5:.4f}")
print(f"  smallest efficiency loss = {best_loss:.4e}, "
      f"formula {loss_formula:.4e}")
print("Window centred on E0: width eV, entropy k_B/electron, COP")
for w, s, cop in centred:
    print(f"  {w:.3f}  {s:.5f}  {cop:.5f}")
print(f"  zero-width limit: entropy {s_limit:.5f} k_B, COP {cop_limit:.5f}")
print("done: every assertion held")
```

Output:

```
T_h = 0.040 eV, T_c = 0.030 eV (temperatures as energies)
mu_h = 0.000 eV, mu_c = 0.020 eV, dmu = 0.020 eV
E0 by formula = 0.080000 eV, by root search = 0.080000 eV
E0 - mu_h = 0.080 eV, E0 - mu_c = 0.060 eV
common x0 = 2.0000, common occupation f0 = 0.11920
B = 1/T_c - 1/T_h = 8.3333 1/eV, slope a = 0.8749 1/eV
Carnot efficiency = 0.2500, Carnot COP = 3.0000
Counted entropy change per electron moved hot to cold (k_B):
  E-E0 = -0.010 eV: hot -1.75000, cold 1.66667, total -0.08333
  E-E0 = +0.000 eV: hot -2.00000, cold 2.00000, total 0.00000
  E-E0 = +0.010 eV: hot -2.25000, cold 2.33333, total 0.08333
Current in window E0+0.005 to E0+0.015 eV:
  box sum 3.3003e+10 1/s, integral 3.3003e+10 1/s
Generator, width 1e-05 eV; leak case 1e+05 eV/s:
  offset eV, efficiency, power eV/s, entropy k_B/electron, efficiency with leak
  0.0200  0.20000  1.0532e+06  0.16667  0.19627
  0.0100  0.22222  6.7218e+05  0.08333  0.21511
  0.0050  0.23529  3.7784e+05  0.04167  0.22150
  0.0010  0.24691  8.2758e+04  0.00833  0.19017
  0.0001  0.24969  8.4436e+03  0.00083  0.06310
Refrigerator, same width: offset eV, COP
  -0.0100  2.5000
  -0.0010  2.9500
  -0.0001  2.9950
Finite window, width 1e-04 eV:
  offset 2e-05 eV: entropy 5.1406e-04, formula 5.1389e-04 k_B/electron
  best offset/width = 0.2889, 1/sqrt(12) = 0.2887
  smallest efficiency loss = 1.8029e-04, formula 1.8042e-04
Window centred on E0: width eV, entropy k_B/electron, COP
  0.010  0.37626  0.74247
  0.003  0.37525  0.74849
  0.001  0.37516  0.74902
  zero-width limit: entropy 0.37515 k_B, COP 0.74908
done: every assertion held
```
